# First contact in a gap fill simulated with random particles

## Statement

A slot of width $w$ is filled from its two side walls. Each wall is divided into square cells, and each cell faces one cell of the opposite wall, which gives $M$ facing pairs. Every deposited particle thickens the cell that it strikes by the same amount $\delta$. A wall cell then needs

$$n=\frac{w}{2\delta}$$

particles to grow to the middle of the slot. If the particles arrive independently at a constant mean rate, the noise-free closure time is $t_0$, the time at which the mean number per cell equals $n$. Let $T_{\min}$ be the time at which the first of the $M$ pairs makes contact, and let

$$\varepsilon=1-\frac{T_{\min}}{t_0}$$

be the fraction by which this contact is early. Then

$$\boxed{\;\varepsilon\simeq s,\qquad s=\sqrt{\frac{\ln M}{n}}\;}\tag{1}$$

The sign $\simeq$ means that $\varepsilon/s$ tends to 1 in probability when $M\to\infty$ and $n/\ln M\to\infty$ together. For finite $M$ and $n$, and for $0<x<1$, there is also the bound

$$P(\varepsilon\ge x)\le M\,e^{-nx^2}.\tag{2}$$

Closure here means contact within one facing pair. It does not mean that the whole slot is sealed.

## Premises

1. Arrivals on each wall cell form a Poisson process of constant rate $\lambda$, the same for all cells, up to the first contact. Thus $t_0=n/\lambda$.
2. The processes on different cells are independent.
3. A particle stays on the cell that it strikes and adds the thickness $\delta$ there. No material is passed to neighbouring cells.
4. The ratio $w/\delta=2n$ is an integer, written $k$.
5. The walls are flat and parallel at the start, and growth is normal to them.

## Proof

### Step 1: closing time of one pair

After $N_1$ arrivals on one cell and $N_2$ on the facing cell, the local gap is $w-\delta(N_1+N_2)$. It vanishes when $N_1+N_2=k=2n$. The two cells need not contribute equally, so the closing time is set by the sum of the two counts.

The sum of two independent Poisson processes of rate $\lambda$ is a Poisson process of rate $2\lambda$. In the scaled time $\tau=t/t_0$ its rate is $2\lambda t_0=2n=k$. The pair therefore closes at the $k$-th arrival of a process of rate $k$. It has closed by time $\tau$ if at least $k$ particles have arrived, so its distribution function is

$$F(\tau)=1-\sum_{j=0}^{k-1}e^{-k\tau}\frac{(k\tau)^j}{j!}.$$

On differentiation, neighbouring terms of the sum cancel and the last one remains:

$$f(\tau)=\frac{k^k\,\tau^{k-1}e^{-k\tau}}{(k-1)!}.\tag{3}$$

This is a gamma density. Its mean is 1 and its variance is $1/k=1/(2n)$. A single pair thus closes at $t_0$ on average, with a relative standard deviation of $1/\sqrt{2n}$. The early first contact comes from selecting the smallest of $M$ such times.

Let $p(x)$ be the probability that a given pair closes at or before $\tau=1-x$. With $\tau=1-u$,

$$p(x)=\int_x^1 f(1-u)\,du,\qquad f(1-u)=C_k\,(1-u)^{k-1}e^{ku},\qquad C_k=\frac{k^k e^{-k}}{(k-1)!}.\tag{4}$$

The density can also be written as

$$f(1-u)=\frac{C_k}{1-u}\,e^{-kI(u)},\qquad I(u)=-\ln(1-u)-u.\tag{5}$$

For $0\le u<1$ the logarithmic series gives

$$I(u)=\frac{u^2}{2}+\frac{u^3}{3}+\frac{u^4}{4}+\dots$$

All terms are non-negative, and each denominator is at least 2. Comparison with a geometric series therefore yields

$$\frac{u^2}{2}\le I(u)\le\frac{u^2}{2(1-u)}.\tag{6}$$

### Step 2: from one pair to $M$ pairs

The event $\varepsilon\ge x$ means that at least one pair has closed by $\tau=1-x$. Different pairs share no cells, so premise 2 makes their closing times independent. Hence

$$P(\varepsilon\ge x)=1-[1-p(x)]^M.\tag{7}$$

Two inequalities follow. The probability of a union is at most the sum of the probabilities, and $1-p\le e^{-p}$. Thus

$$P(\varepsilon\ge x)\le Mp(x),\qquad P(\varepsilon<x)\le e^{-Mp(x)}.\tag{8}$$

The quantity $Mp(x)$ is the expected number of pairs that have closed by $\tau=1-x$. It remains to show that this number passes from large to small values near $x=s$.

### Step 3: first contact is not much earlier than predicted

For any $\theta>0$, the event $\tau\le1-x$ is the same as $e^{-\theta k\tau}\ge e^{-\theta k(1-x)}$. Markov's inequality for the non-negative variable $e^{-\theta k\tau}$ gives

$$p(x)\le e^{\theta k(1-x)}\int_0^\infty e^{-\theta k\tau}f(\tau)\,d\tau
=e^{\theta k(1-x)}(1+\theta)^{-k}.$$

The integral follows from (3) by the substitution $z=(1+\theta)k\tau$. The exponent on the right is $k[\theta(1-x)-\ln(1+\theta)]$. Its derivative with respect to $\theta$ vanishes when $1+\theta=1/(1-x)$, that is, at $\theta=x/(1-x)$. The second derivative is positive, so this is the minimum. Insertion gives

$$p(x)\le e^{k[x+\ln(1-x)]}=e^{-kI(x)}\le e^{-kx^2/2}=e^{-nx^2},\tag{9}$$

where the last inequality uses (6) and the last equality uses $k=2n$. Together with (8), this proves the bound (2).

Now fix $\eta>0$ and put $x=(1+\eta)s$. Since $s\to0$, this $x$ is eventually below 1. Because $ns^2=\ln M$,

$$P\big(\varepsilon\ge(1+\eta)s\big)\le M\,e^{-(1+\eta)^2\ln M}=M^{\,1-(1+\eta)^2}\longrightarrow0.\tag{10}$$

### Step 4: first contact is not much later than predicted

An upper bound on $p$ cannot show that an early contact really occurs. A lower bound is needed as well. Fix $0<\eta<1$ and put

$$x=(1-\eta)s,\qquad y=x+\frac{1}{\sqrt k}.$$

In the stated limit $n\to\infty$ and $s\to0$, so $y\to0$ and eventually $y<1$. The function $I$ increases on $[0,1)$, since $I'(u)=u/(1-u)$. In (5) the factor $1/(1-u)$ is at least 1. Keeping the part of the integral (4) between $x$ and $y$ gives

$$p(x)\ge\frac{C_k}{\sqrt k}\,e^{-kI(y)}.\tag{11}$$

Stirling's upper bound, $k!\le\sqrt{2\pi k}\,k^ke^{-k}e^{1/(12k)}$, controls the prefactor. Since $(k-1)!=k!/k$,

$$\frac{C_k}{\sqrt k}\ge\frac{e^{-1/(12k)}}{\sqrt{2\pi}}\ge c,\qquad c=\frac{e^{-1/12}}{\sqrt{2\pi}}.$$

The number $c$ is positive and depends on neither $M$ nor $n$. For the exponent, $s=\sqrt{2\ln M/k}$ implies $\sqrt k\,x=(1-\eta)\sqrt{2\ln M}$. The upper bound in (6) then gives

$$kI(y)\le\frac{\left[(1-\eta)\sqrt{2\ln M}+1\right]^2}{2(1-y)}.$$

Divided by $\ln M$, the right-hand side tends to $(1-\eta)^2$, because $M\to\infty$ and $y\to0$. Therefore

$$Mp(x)\ge c\,M^{\,1-(1-\eta)^2+o(1)}\longrightarrow\infty,\tag{12}$$

where $o(1)$ denotes a quantity that tends to zero. The exponent tends to a positive number because $0<\eta<1$. The second inequality in (8) now yields $P(\varepsilon<(1-\eta)s)\to0$.

Together with (10), this shows that $\varepsilon/s$ lies between $1-\eta$ and $1+\eta$ with a probability that tends to 1. Since $\eta$ can be taken as small as desired, result (1) is proved.

## Consequences for the choice of cells and particles

Let $a$ be the side of a cell and $v$ the volume that one particle adds. Then $\delta=v/a^2$, and

$$n=\frac{wa^2}{2v},\qquad s=\sqrt{\frac{2v\ln M}{wa^2}}.\tag{13}$$

At fixed wall area and fixed $v$, halving $a$ divides $n$ by 4 and multiplies $M$ by 4. The predicted early fraction is then multiplied by

$$2\sqrt{1+\frac{\ln4}{\ln M}}.$$

Finer cells thus bring the first contact forward unless the particle volume is reduced as well. To keep $n$ unchanged, $v$ must fall in proportion to $a^2$. To keep $s$ unchanged, it must fall further, by the ratio of the two values of $\ln M$.

The bound (2) also gives a sufficient particle number. If the probability of a contact that is early by a fraction $x$ or more is to be at most $q$, it suffices that

$$n\ge\frac{\ln(M/q)}{x^2}.\tag{14}$$

The tolerance enters as an inverse square, whereas the number of cell pairs enters through its logarithm.

## Numerical illustration: a nitride slot

Consider a three-dimensional simulation of a nitride slot with $M=$ 10⁶ facing cell pairs, a width of 40 nm and cells of side 5 nm. Each simulated particle adds an assumed volume of 0.25 nm³. The results below are those of this model.

The thickness per particle is $\delta=$ 0.0100 nm, and (13) gives $n=$ 2000 particles per wall cell. With $\ln M=$ 13.8, the ratio $n/\ln M$ is 145. Result (1) predicts

$$s=\sqrt{\frac{\ln M}{n}},$$

which is 8.31 percent of the noise-free closure time.

For comparison, the median $x_{\mathrm m}$ of $\varepsilon$ at these finite values follows from (7) with the probability set to $1/2$:

$$p(x_{\mathrm m})=1-2^{-1/M}.$$

Numerical integration of (4) and solution for $x_{\mathrm m}$ give the following values. The nominal gap is the noise-free opening $w(1-\tau)$ at the moment of first contact.

| Quantity | Leading law (1) | Median from (7) |
|---|---:|---:|
| Early fraction, percent | 8.31 | 7.45 |
| Nominal gap at first contact, nm | 3.32 | 2.98 |

The leading law exceeds the median by 12 percent of the median. The first pair therefore touches while the noise-free slot would still be open by 2.98 nm, in the median over repeated runs.

Suppose that a contact early by 2 percent or more is to occur with a probability of at most 0.01. Condition (14) is met from $n=$ 4.61 × 10⁴ upward. At the same slot width and cell size, this corresponds to a particle volume of at most 0.0109 nm³.